# Rotational constants of trimethylaluminium with methyl groups as point masses: a program that tests the result

```python
"""
Result under test: three point methyls of mass m at distance r from a central
aluminium atom, in a planar equilateral triangle, have moments of inertia
I_b = (3/2) m r^2 (any in-plane axis) and I_c = 3 m r^2 (perpendicular axis).
The larger rotational constant is B = h/(8 pi^2 c I_b), about 0.195 per cm,
and the levels are B J(J+1) + (C-B) K^2 with C = B/2.
Also tested: the effect of explicit hydrogens, centrifugal stretching, and the
fraction of vapour that is monomer rather than dimer.
Lengths are in angstrom and masses in u until converted to SI.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import minimize_scalar
from scipy.spatial.transform import Rotation

rng = np.random.default_rng(7)
u = sc.physical_constants["atomic mass constant"][0]
to_SI = u * sc.angstrom**2                      # u angstrom^2 -> kg m^2
m, r, m_Al = 15.02, 1.96, 26.98
angles = np.deg2rad([0.0, 120.0, 240.0])


def inertia_tensor(masses, positions):
    """Inertia tensor about the centre of mass, from its definition."""
    masses, x = np.array(masses), np.array(positions)
    x = x - masses @ x / masses.sum()
    return np.sum(masses * np.sum(x**2, axis=1)) * np.eye(3) - (x.T * masses) @ x


def wavenumber(moment):
    """Rotational constant in per cm from a moment in u angstrom^2."""
    return sc.h / (8 * np.pi**2 * sc.c * moment * to_SI) / 100


def triangle(radius):
    corners = [[radius * np.cos(p), radius * np.sin(p), 0.0] for p in angles]
    return np.array([[0.0, 0.0, 0.0]] + corners)


# Moments from coordinates in an arbitrary orientation
turn = Rotation.random(random_state=3).as_matrix()
tensor = inertia_tensor([m_Al, m, m, m], triangle(r) @ turn.T)
moments = np.linalg.eigvalsh(tensor)
I_b, I_c = 1.5 * m * r**2, 3 * m * r**2
assert np.allclose(moments, [I_b, I_b, I_c], rtol=1e-11)
no_metal = inertia_tensor([0.0, m, m, m], triangle(r) @ turn.T)
assert np.allclose(no_metal, tensor, atol=1e-11)

B = sc.h / (12 * np.pi**2 * sc.c * m * u * (r * sc.angstrom)**2) / 100
C = B / 2
assert abs(wavenumber(moments[0]) / B - 1) < 1e-11
assert abs(wavenumber(moments[2]) / C - 1) < 1e-11
assert abs(wavenumber(moments[0]) - 0.195) < 0.0005

# Rotor levels by diagonalization with the full, non-diagonal tensor
inverse = wavenumber(1.0) * np.linalg.inv(tensor)
for J in (1, 2, 3):
    K = np.arange(-J, J + 1)
    raising = np.diag(np.sqrt(J * (J + 1) - K[:-1] * (K[:-1] + 1.0)), -1)
    ops = [(raising + raising.T) / 2, (raising - raising.T) / 2j, np.diag(K)]
    H = sum(inverse[i, j] * ops[i] @ ops[j] for i in range(3) for j in range(3))
    formula = np.sort(B * J * (J + 1) + (C - B) * K**2)
    assert np.allclose(np.linalg.eigvalsh(H), formula, atol=1e-11)

# Explicit hydrogens, total methyl mass unchanged, methyls locked to the frame
m_C = 12.0
m_H = (m - m_C) / 3
CH, AlCH = 1.10, 111.0
a = -CH * np.cos(np.deg2rad(AlCH))              # outward along the bond
b = CH * np.sin(np.deg2rad(AlCH))               # away from the bond line
s = 3 * m_H * a / m
i_par = 3 * m_H * b**2
i_perp = 1.5 * m_H * b**2 + 3 * m_H * m_C / m * a**2
I_b_H = 1.5 * (m * (r + s)**2 + i_par + i_perp)
for trial in range(4):
    masses, places = [m_Al], [np.zeros(3)]
    for p in angles:
        along = np.array([np.cos(p), np.sin(p), 0.0])
        side = np.array([-np.sin(p), np.cos(p), 0.0])
        up = np.array([0.0, 0.0, 1.0])
        masses.append(m_C)
        places.append(r * along)
        torsion = rng.uniform(0, 2 * np.pi)
        for t in torsion + angles:
            masses.append(m_H)
            places.append((r + a) * along + b * (np.cos(t) * side + np.sin(t) * up))
    full = np.linalg.eigvalsh(inertia_tensor(masses, places))
    assert np.allclose(full[:2], I_b_H, rtol=1e-11)
B_shift = wavenumber(1.5 * m * (r + s)**2)
B_H = wavenumber(full[0])
assert B_H < B_shift < B and 1 - B_H / B > 0.10

# Bond-length sensitivity: finite change against the differential rule
dr = 0.01
longer = np.linalg.eigvalsh(inertia_tensor([m_Al, m, m, m], triangle(r + dr)))
change_dr = wavenumber(longer[0]) / B - 1
assert abs(change_dr + 2 * dr / r) < 4 * (dr / r)**2   # second-order remainder

# Centrifugal stretch from rotation about the perpendicular axis only:
# minimize elastic plus rotational energy at fixed L
T_store, T_hot, stiffness = 300.0, 473.0, 250.0
kT, r_SI = sc.k * T_hot, r * sc.angstrom
L2 = I_c * to_SI * kT


def spinning_energy(x):
    radius = r_SI * (1 + x)
    elastic = 1.5 * stiffness * (radius - r_SI)**2
    return (elastic + L2 / (6 * m * u * radius**2)) / kT


best = minimize_scalar(spinning_energy, bounds=(-0.01, 0.01), method="bounded",
                       options={"xatol": 1e-11})
stretch = kT / (3 * stiffness * r_SI**2)
assert abs(best.x / stretch - 1) < 3e-3         # next order in the small stretch

# Monomer fraction: minimize the ideal-gas Gibbs energy of dimer and monomer
dH, dS = 85e3, 180.0
p_bar = sc.torr / sc.bar


def gibbs(alpha, T):
    n_mono, n_dimer = 2 * alpha, 1 - alpha
    total = n_mono + n_dimer
    mixing = (n_mono * np.log(p_bar * n_mono / total)
              + n_dimer * np.log(p_bar * n_dimer / total))
    return mixing + alpha * (dH - T * dS) / (sc.R * T)


fraction, K_eq = {}, {}
for T in (T_store, T_hot):
    K_eq[T] = np.exp(-dH / (sc.R * T) + dS / sc.R)
    fraction[T] = np.sqrt(K_eq[T] / (K_eq[T] + 4 * p_bar))
    found = minimize_scalar(gibbs, bounds=(1e-9, 1 - 1e-9), args=(T,),
                            method="bounded", options={"xatol": 1e-11})
    assert abs(found.x - fraction[T]) < 1e-6
assert fraction[T_store] < 0.1 and fraction[T_hot] > 0.9

print("INPUTS OF THE MODEL")
print(f"methyl mass m = {m:.2f} u")
print(f"Al-C distance r = {r:.2f} angstrom")
print(f"atomic mass constant = {u:.6e} kg")
print(f"Planck constant h = {sc.h:.8e} J s")
print(f"speed of light c = {sc.c:.0f} m/s")
print("RESULTS OF THE MODEL")
print(f"methyl mass in SI = {m * u:.4e} kg")
print(f"in-plane moment I_b = {I_b * to_SI:.4e} kg m^2")
print(f"perpendicular moment I_c = {I_c * to_SI:.4e} kg m^2")
print(f"larger constant B = {B:.4f} per cm")
print(f"larger constant B, converted = {B * 100 * sc.c / 1e9:.3f} GHz")
print(f"smaller constant C = {C:.4f} per cm")
print(f"level J=1, K=0: {2 * B:.4f} per cm")
print(f"level J=1, |K|=1: {B + C:.4f} per cm")
print("EXPLICIT HYDROGENS (rough geometry, methyls locked to the frame)")
print(f"C-H length = {CH:.2f} angstrom")
print(f"Al-C-H angle = {AlCH:.0f} degrees")
print(f"hydrogen mass that keeps m fixed = {m_H:.4f} u")
print(f"hydrogen offset along bond a = {a:.4f} angstrom")
print(f"hydrogen distance from bond line b = {b:.4f} angstrom")
print(f"outward shift of methyl mass centre s = {s:.4f} angstrom")
print(f"methyl own moment i_par = {i_par:.3f} u angstrom^2")
print(f"methyl own moment i_perp = {i_perp:.3f} u angstrom^2")
print(f"I_b of point model = {I_b:.2f} u angstrom^2")
print(f"I_b with hydrogens = {I_b_H:.2f} u angstrom^2")
print(f"B with shifted mass centre only = {B_shift:.4f} per cm")
print(f"B with explicit hydrogens = {B_H:.4f} per cm")
print(f"change of B from hydrogens = {100 * (B_H / B - 1):.1f} percent")
print("SMALLER EFFECTS")
print(f"change of B for r longer by {dr:.2f} angstrom = {100 * change_dr:.2f} percent")
print(f"bond stiffness (rough) = {stiffness:.0f} N/m")
print(f"thermal centrifugal stretch from perpendicular-axis rotation alone at {T_hot:.0f} K = {100 * stretch:.4f} percent of r")
print(f"change of B from that stretch = {-200 * stretch:.4f} percent")
print("MONOMER IN THE VAPOUR (rough thermochemistry)")
print(f"dissociation enthalpy = {dH / 1e3:.0f} kJ/mol")
print(f"dissociation entropy = {dS:.0f} J/(mol K)")
print(f"pressure = {sc.torr / sc.torr:.0f} Torr, converted = {p_bar:.3e} bar")
for T in (T_store, T_hot):
    print(f"equilibrium constant at {T:.0f} K = {K_eq[T]:.2e} (standard 1 bar)")
    print(f"dissociated fraction of dimer at {T:.0f} K = {100 * fraction[T]:.1f} percent")
print("done: every assertion held")
```

It prints:

```
INPUTS OF THE MODEL
methyl mass m = 15.02 u
Al-C distance r = 1.96 angstrom
atomic mass constant = 1.660539e-27 kg
Planck constant h = 6.62607015e-34 J s
speed of light c = 299792458 m/s
RESULTS OF THE MODEL
methyl mass in SI = 2.4941e-26 kg
in-plane moment I_b = 1.4372e-45 kg m^2
perpendicular moment I_c = 2.8744e-45 kg m^2
larger constant B = 0.1948 per cm
larger constant B, converted = 5.839 GHz
smaller constant C = 0.0974 per cm
level J=1, K=0: 0.3895 per cm
level J=1, |K|=1: 0.2922 per cm
EXPLICIT HYDROGENS (rough geometry, methyls locked to the frame)
C-H length = 1.10 angstrom
Al-C-H angle = 111 degrees
hydrogen mass that keeps m fixed = 1.0067 u
hydrogen offset along bond a = 0.3942 angstrom
hydrogen distance from bond line b = 1.0269 angstrom
outward shift of methyl mass centre s = 0.0793 angstrom
methyl own moment i_par = 3.185 u angstrom^2
methyl own moment i_perp = 1.967 u angstrom^2
I_b of point model = 86.55 u angstrom^2
I_b with hydrogens = 101.42 u angstrom^2
B with shifted mass centre only = 0.1799 per cm
B with explicit hydrogens = 0.1662 per cm
change of B from hydrogens = -14.7 percent
SMALLER EFFECTS
change of B for r longer by 0.01 angstrom = -1.01 percent
bond stiffness (rough) = 250 N/m
thermal centrifugal stretch from perpendicular-axis rotation alone at 473 K = 0.0227 percent of r
change of B from that stretch = -0.0453 percent
MONOMER IN THE VAPOUR (rough thermochemistry)
dissociation enthalpy = 85 kJ/mol
dissociation entropy = 180 J/(mol K)
pressure = 1 Torr, converted = 1.333e-03 bar
equilibrium constant at 300 K = 4.00e-06 (standard 1 bar)
dissociated fraction of dimer at 300 K = 2.7 percent
equilibrium constant at 473 K = 1.04e+00 (standard 1 bar)
dissociated fraction of dimer at 473 K = 99.7 percent
done: every assertion held
```
